Thermal Sampling of Interface States by Equilibrium Capacitance

**1. A capacitance that reports too many states**

Consider a model of an n-type 4H-SiC/SiO₂ capacitor at 300 K. At the Fermi level, 0.30 eV below the conduction edge, its density of interface states is 5.98×10¹¹ cm⁻² eV⁻¹. Differentiating the trapped charge with respect to surface potential gives a capacitance that corresponds to 6.57×10¹¹ cm⁻² eV⁻¹, which is 9.9% more. No states have been added and equilibrium is perfect. The excess comes from the finite width of the Fermi function combined with the curvature of the density. For a smooth density D, with θ = k_BT, the result to be derived is

C_it = e²[D(μ) + (π²/6)θ²D''(μ) + O(θ⁴)].

**2. Model and signs**

The algebra uses atomic units, so e = 1 and the electron has charge −1. Energies E are measured from the conduction edge at the interface, so states in the gap have E < 0. D(E) is the number of states per area and energy, and μ is the Fermi level on the same scale.

Each state holds zero or one extra electron, independently of the others. Its mean occupation is

f(E) = 1/[1 + exp((E − μ)/θ)],

where E is by definition the level at which f = 1/2 when μ = E. Section 7 treats the case where this differs from the bare level.

A donor-like state has charge +1 when empty and 0 when filled, on average 1 − f. An acceptor-like state has charge −f. The two differ by a constant, so for any mixture

Q_it = constant − ∫ D(E) f(E) dE.

Let ψ_s be the surface potential relative to the bulk. A positive ψ_s lowers the electron energies at the surface by ψ_s, while the Fermi level stays flat. Measured from the surface band edge, the Fermi level is therefore

μ = μ_b + ψ_s,  dμ/dψ_s = 1,

with μ_b its bulk value. The interface states are assumed to move rigidly with the bands, so D(E) does not depend on ψ_s. The gate carries the opposite of the trapped charge, which fixes the sign in the definition

C_it = −dQ_it/dψ_s = ∫ D(E)(∂f/∂μ) dE.

Since f depends on E − μ alone, ∂f/∂μ = −∂f/∂E, and

C_it = ∫ D(E)(−∂f/∂E) dE.  (1)

Capacitance is thus an average of D over the energies where occupation can change. At θ → 0 the weight becomes a delta function and C_it → D(μ).

**3. The thermal weight and its moments**

Put E = μ + θx. Then f = 1/(1 + eˣ), and

(−∂f/∂E) dE = h(x) dx,  h(x) = eˣ/(1 + eˣ)² = 1/[4 cosh²(x/2)].

The weight h is even. All its moments follow from one integral,

G(s) = ∫ e^{sx} h(x) dx,  |s| < 1,

where the condition ensures convergence, because h falls as e^{−|x|}. Take u = f as the new variable. Then eˣ = (1 − u)/u and h dx = −du, while u runs from 1 to 0 as x runs from −∞ to ∞. Reversing the limits absorbs the minus sign:

G(s) = ∫₀¹ u^{−s}(1 − u)^{s} du = Γ(1 − s)Γ(1 + s)/Γ(2).

This is Euler's beta integral. With Γ(2) = 1, Γ(1 + s) = sΓ(s) and the reflection formula Γ(s)Γ(1 − s) = π/sin πs,

G(s) = πs/sin πs.  (2)

Now let y = πs. From sin y/y = 1 − y²/6 + y⁴/120 − …, the reciprocal is

y/sin y = 1 + y²/6 + (1/36 − 1/120)y⁴ + … = 1 + y²/6 + 7y⁴/360 + …

On the other side, expanding e^{sx} gives G(s) = 1 + s²m₂/2 + s⁴m₄/24 + …, where m_n = ∫xⁿh dx. Comparing powers of s,

m₀ = 1,  m₂ = π²/3,  m₄ = 7π⁴/15.

The root-mean-square width of the weight in energy is therefore πθ/√3. At 300 K, θ = 0.02585 eV and this width is 0.047 eV, nearly twice θ.

**4. The Sommerfeld expansion**

Suppose first that D is defined on the whole energy axis and has a bounded fourth derivative. Taylor's theorem gives, with ξ between μ and μ + θx,

D(μ + θx) = D + θxD' + (θ²x²/2)D'' + (θ³x³/6)D''' + (θ⁴x⁴/24)D''''(ξ),

where derivatives without an argument are taken at μ. Multiply by h and integrate. The terms in x and x³ vanish because h is even. The quadratic term gives (θ²/2)(π²/3)D''. Hence

C_it = D(μ) + (π²/6)θ²D''(μ) + R,  (3)

|R| ≤ (θ⁴m₄/24) max|D''''| = (7π⁴/360)θ⁴ max|D''''|.

The factor π²/6 is half the variance of the thermal weight in units of θ². The slope is absent because states gained on one side of μ are balanced by states lost on the other. A linear density is sampled without error, a convex one is overestimated and a concave one underestimated, as long as the quadratic term dominates.

The order of the remainder was tested with D = 1 + 0.5 cos(E/a), a = 0.2 eV, at μ = 0. Halving θ from 0.030 to 0.015 eV reduced the residual by a factor of 15.7, close to the 16 of a θ⁴ law, and both residuals obeyed the bound.

The model used below counts only interface states inside the gap, so its density ends at the band edges. If the smooth function is bounded by M above the conduction edge, cutting it off there removes at most

M ∫₀^∞ (−∂f/∂E) dE = M f(0) < M e^{−|μ|/θ}.

The valence edge gives a similar term with the distance from μ to that edge. Such terms do not appear in a power series in θ, and they are small when both edges lie many θ away.

**5. A density rising toward the band**

SiC serves as the example because its interface-state density typically rises steeply toward the conduction band. Take

D(E) = D₀ + D₁e^{E/w},

with D₀ = 1×10¹¹ cm⁻² eV⁻¹, D₁ = 1×10¹³ cm⁻² eV⁻¹ and w = 0.10 eV, all rough values. At μ = −0.30 eV the exponential part is 10¹³e⁻³ = 4.98×10¹¹ cm⁻² eV⁻¹, and

D(μ) = 5.98×10¹¹ cm⁻² eV⁻¹,
D''(μ) = 4.98×10¹¹/(0.10)² = 4.98×10¹³ cm⁻² eV⁻³.

The curvature term is

1.645 × (0.02585)² × 4.98×10¹³ = 5.47×10¹⁰ cm⁻² eV⁻¹.

The sum, 6.53×10¹¹ cm⁻² eV⁻¹, is 0.7% below the value obtained from the charge. The fourth-order term, 1.894θ⁴D₁e^{μ/w}/w⁴, adds 0.42×10¹⁰ cm⁻² eV⁻¹ and removes most of that difference.

To convert to capacitance, note that a density per eV is a density per volt once one factor e has been used. The second-order result is

C_it = (1.602×10⁻¹⁹ C)(6.53×10¹¹ cm⁻² V⁻¹) = 0.105 μF/cm².

For an exponential the whole series can be summed. If the band edge is ignored, equation (2) with s = θ/w gives

C_it = D₀ + D₁e^{μ/w} · y/sin y,  y = πθ/w.  (4)

Here y = 0.812. Equation (4) requires θ < w. As θ approaches w the factor diverges, because the growth of D then cancels the decay of the thermal weight. With a real band edge the integral stays finite, but at θ = w the integrand is nearly constant from a few θ above μ up to the edge, so states far from μ count at least as much as near ones and local sampling at μ loses its meaning.

The edge correction can be found directly. Above the edge the weight is nearly e^{−(E−μ)/θ}/θ, so the exponential part of the density loses

(D₁e^{μ/θ}/θ) ∫₀^∞ e^{−E(1/θ − 1/w)} dE = D₁e^{μ/θ}/(1 − θ/w).

With e^{μ/θ} = 9.1×10⁻⁶ this is 1.2×10⁸ cm⁻² eV⁻¹, about 0.02% of D and negligible here.

A U-shaped density gives a second case. Let D = D_m cosh((E − E₀)/w), far from both edges. At its minimum, μ = E₀, the two exponentials contribute equally and C_it = D_m y/sin y. The slope is zero, yet the minimum is still overestimated, by the fraction π²θ²/(6w²) at leading order. For w = 0.10 eV at 300 K this is 11%. A shallow minimum, with large w, suffers much less.

**6. Recovering the density**

Differentiate (3) twice with respect to μ. For a sufficiently smooth density, C_it'' = D'' + O(θ²). Replacing D'' in (3) by this measurable quantity gives

D(μ) = C_it(μ) − (π²/6)θ²C_it''(μ) + O(θ⁴).  (5)

Applied to the sampled curve of the example, (5) returns 5.96×10¹¹ cm⁻² eV⁻¹, 0.3% below the true density. The sign of this residue can be traced. For the exponential part, (5) multiplies the factor in (4) by 1 − y²/6, and

(1 − y²/6)(1 + y²/6 + 7y⁴/360 + …) = 1 − y⁴/120 + …

The last term is −0.0036 times 4.98×10¹¹, or −1.8×10⁹ cm⁻² eV⁻¹, most of the observed deficit.

The price is noise. A second difference with energy step δ combines three readings with weights 1, −2, 1, divided by δ². If their errors are independent with rms value r, its error is √6 r/δ². For δ = θ the correction then carries an error (π²/6)√6 r = 4.0r. The recovered density, which uses the central reading twice, carries about 4.9r. Smoothing is needed, over a range in which D still has little structure beyond its curvature.

**7. Where the simple reading fails**

*A narrow level.* Let D be a Gaussian of standard deviation b = 0.02 eV centred at μ. There D'' = −D/b², and the second-order ratio C_it/D would be

1 − 1.645(0.02585/0.02)² = −1.75.

A negative value is impossible, since (1) averages a positive function. The true ratio is 0.43. The density varies within the thermal width of 0.047 eV, so a local Taylor expansion has no use. In the limit of N states per area at one energy E₁, (1) gives

C_it = (N/θ) h((E₁ − μ)/θ),

with peak N/(4θ). The width of this peak measures temperature, while its area over μ still gives N.

*Degeneracy.* Let ε be the bare energy of the extra electron, and let the filled state have g times as many configurations as the empty one. Their statistical weights are g e^{−(ε−μ)/θ} and 1, so

f = 1/[1 + g⁻¹e^{(ε−μ)/θ}],

and f = 1/2 at ε = μ + θ ln g. If D is plotted against ε, equation (3) holds with the sampling point moved to μ + θ ln g. This introduces a first-order term θ ln g D'(μ). For g = 2 the shift is 17.9 meV. With D' = 4.98×10¹²  cm⁻² eV⁻² the first-order term is 8.9×10¹⁰ cm⁻² eV⁻¹, larger than the curvature term. The complete sampled density becomes 7.66×10¹¹ cm⁻² eV⁻¹. The pure second-order law therefore refers to the half-occupation level of Section 2. On that scale a density fixed in ε shifts with temperature.

*Higher temperature.* At 500 K, with μ and the model density held fixed, the sampled density is 7.73×10¹¹ cm⁻² eV⁻¹, 29% above D(μ). The second-order law gives 7.50×10¹¹, now 3% too low. Two effects partly cancel in this figure. Without the band edge the sampled density would be 7.90×10¹¹, so the neglected higher orders amount to 5%, and the edge cut, no longer negligible, removes 2%. In a device of fixed doping and bias μ would also move, and that effect is not included in this comparison.

**8. Nonuniform surface potential**

Suppose the interface consists of patches whose Fermi levels are μ + v, with v Gaussian, of zero mean and variance σ_s². Averaging D(μ + v) adds σ_s²D''/2 to D(μ), by the same Taylor argument. Thermal and spatial broadening are independent, so their variances add:

⟨C_it⟩ = D + ½(π²θ²/3 + σ_s²)D'' + fourth-order terms.  (6)

For a rough value σ_s = 0.05 eV the spatial term is 6.2×10¹⁰ cm⁻² eV⁻¹, slightly larger than the thermal one. Equation (6) gives 7.15×10¹¹ cm⁻² eV⁻¹, and the full average is 7.31×10¹¹, or 22% above D. A curvature correction for temperature alone would leave about half of this excess in place. Equation (6) averages C_it itself. The terminal capacitance of a nonuniform device also depends on how each patch is coupled through the oxide.

**9. How slow is equilibrium?**

Let the states exchange electrons with the conduction band, with capture cross section σ_c, thermal speed v_th and surface electron density n. Then

df/d(time) = σ_c v_th[n(1 − f) − n₁f].

In equilibrium n = n_s and the bracket vanishes, so n₁ = n_s(1 − f)/f. Apply a small potential δψ. For a nondegenerate band n ∝ e^{μ/θ}, so δn = n_sδψ/θ. The emission parameter n₁ is unchanged, because the level keeps its distance from the band edge. With τ = 1/(σ_c v_th n_s), linearization gives

τ dδf/d(time) = (1 − f)δψ/θ − δf − [(1 − f)/f]δf = (1 − f)δψ/θ − δf/f.

For a signal of angular frequency ω the left side is iωτδf. Solving,

δf = [f(1 − f)/θ] δψ/(1 + iωτf).

The prefactor is the equilibrium response −∂f/∂E. The in-phase part, which is the capacitance, is reduced by the factor 1/[1 + (ωτf)²].

For the example, take three equivalent valleys, each with density-of-states mass m = 0.39 electron masses. This mass is the geometric mean of the anisotropic masses. Then N_c = 6(2πmk_BT/h²)^{3/2} = 1.83×10¹⁹ cm⁻³. Multiplying by e^{μ/θ} gives n_s = 1.67×10¹⁴ cm⁻³, well within the nondegenerate regime. Treating the mass as isotropic gives a mean thermal speed v_th = (8k_BT/πm)^{1/2} = 1.72×10⁷ cm/s, accurate enough here. With a rough σ_c = 10⁻¹⁶ cm², τ = 3.5 μs. At 1 kHz the response is 99.99% of equilibrium, but at 1 MHz it is 14%.

Moving μ deeper makes n_s exponentially smaller. The depth at which τ = 1 s is θ ln(σ_c v_th N_c × 1 s), or 0.63 eV at 300 K and 1.09 eV at 500 K. Heating thus opens more of the 3.2 eV gap to an equilibrium measurement while enlarging the curvature correction. A tenfold change of σ_c moves the 300 K limit by θ ln 10 = 0.06 eV.

**10. From gate capacitance to C_it**

Let Q_s be the semiconductor charge and Q_G the gate charge. Apart from constants due to fixed charge and work functions,

Q_G = −(Q_s + Q_it),  V_G = ψ_s + Q_G/C_ox.

Differentiation gives dQ_G/dψ_s = C_s + C_it, with C_s = −dQ_s/dψ_s. Dividing dV_G/dψ_s by it,

1/C_LF = 1/C_ox + 1/(C_s + C_it).  (7)

For C_s, assume N fully ionized donors per volume, no holes and a nondegenerate band. Let u = ψ/θ, let ε_s be the permittivity of the semiconductor and z the depth. Poisson's equation reads

θ d²u/dz² = (N/ε_s)(eᵘ − 1).

Multiply by du/dz and integrate from the bulk, where u and du/dz vanish:

(θ/2)(du/dz)² = (N/ε_s)(eᵘ − 1 − u).

In depletion u < 0 and the charge is positive. Gauss's law gives Q_s = ε_sθ|du/dz| at the surface, hence, with u now the surface value,

Q_s = [2ε_sθN(eᵘ − 1 − u)]^{1/2},
C_s = −(1/θ)dQ_s/du = ε_sN(1 − eᵘ)/Q_s.

In ordinary units u = eψ_s/θ and C_s = ε_s eN(1 − eᵘ)/Q_s.

With N = 10¹⁶ cm⁻³, μ_b = −θ ln(N_c/N) = −0.194 eV, so ψ_s = −0.106 V. With a relative permittivity of 9.7 this gives C_s = 0.0910 μF/cm². A value of 10.0 to 10.3, closer to the one along the c axis, would raise C_s by 1.5 to 2.7% of C_it. Incomplete ionization of nitrogen donors, a few percent in the bulk at 300 K, changes C_s by less than 1% of C_it. An oxide of 50 nm has C_ox = 0.0691 μF/cm². Differentiating the full gate charge gives C_LF = 0.0511 μF/cm², and (7) returns C_it = 0.105 μF/cm².

Without thermal sampling C_LF would be 0.0504 μF/cm². The 10% effect in C_it is therefore a 1.3% effect at the terminals. Overestimating the doping by 10%, at fixed ψ_s, lowers the extracted C_it by 4.2%. It also raises μ_b by θ ln 1.1 = 2.5 meV, so against the true C_it at the assigned energy the error is about −6%. An error in the energy scale matters as well. If C_s is known independently, the shift that imitates the curvature term is, to first order, (π²/6)θ²D''/D' = (π²/6)θ²/w = 11 meV. If C_s is computed from the same mistaken surface potential, its error adds to the first, and about 6.5 meV is enough to first order, or 7 meV without linearization. At fixed ψ_s the oxide capacitance is more critical than the doping: by (7), overestimating C_ox by 1% lowers the extracted C_it by about 5%. If ψ_s is instead found by integrating 1 − C_LF/C_ox over V_G from a known flat band, the same error also places ψ_s about 4.8 meV too deep. The two effects then nearly cancel, leaving about +1% at the assigned energy. Correcting for curvature is therefore worthwhile only when these errors together stay well below 10% of C_it, and when the spatial term of Section 8 is small or is corrected too.

**11. The model beside a real capacitor**

The oxide thickness, doping and state densities are rough but ordinary values for SiC test capacitors. Good hydrogen-annealed Si/SiO₂ interfaces have far fewer states near midgap, roughly 10¹⁰ cm⁻² eV⁻¹; the relative correction depends on D''/D, not on the size of D. The model's uniform surface potential is an assumption that real interfaces break. For the fluctuation assumed here this moves the sampled density from 6.57×10¹¹ to 7.31×10¹¹ cm⁻² eV⁻¹, by 11%. Real states also have a spread of cross sections, and traps inside the oxide can be much slower than τ. The oxide field changes by 0.10 MV/cm between flat band and the working point, against a breakdown field of roughly 10 MV/cm. Breakdown and field-driven tunnelling through the oxide are therefore not a concern, provided fixed charge and work functions add no large field. The numerical output below lists the values used.

Calculated quantities

```
Second-order coefficient: 1.645
Fourth-order coefficient: 1.894
Residual ratio when kT is halved: 15.73
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Rms width of thermal kernel: 0.04689 eV
SiC gap (rough): 3.2 eV
Fermi level below conduction edge: 0.3 eV
Background D0 (rough): 1e+11 1/(cm2 eV)
Edge density D1 (rough): 1e+13 1/(cm2 eV)
Decay energy w (rough): 0.1 eV
D at Fermi level: 5.979e+11 1/(cm2 eV)
Second derivative of D: 4.979e+13 1/(cm2 eV3)
Second-order thermal term: 5.473e+10 1/(cm2 eV)
Fourth-order thermal term: 4.212e+09 1/(cm2 eV)
Sampled density, second order: 6.526e+11 1/(cm2 eV)
Sampled density, from charge: 6.57e+11 1/(cm2 eV)
C_it, second order: 0.1046 uF/cm2
C_it, from charge: 0.1053 uF/cm2
Excess of sampled density over D: 9.893 %
Density recovered by inversion: 5.959e+11 1/(cm2 eV)
Density lost by band-edge cut: 1.24e+08 1/(cm2 eV)
Energy error equal to thermal term: 10.99 meV
Sampled density for g=2: 7.662e+11 1/(cm2 eV)
Sampling shift for g=2: 17.92 meV
Potential fluctuation rms (rough): 0.05 eV
Second-order fluctuation term: 6.223e+10 1/(cm2 eV)
Sampled density with fluctuations: 7.305e+11 1/(cm2 eV)
Sampled density at 500 K: 7.734e+11 1/(cm2 eV)
Second-order result at 500 K: 7.499e+11 1/(cm2 eV)
Density-of-states mass per valley: 0.39 electron masses
Conduction-band density of states: 1.834e+19 1/cm3
Thermal speed: 1.723e+07 cm/s
Capture cross section (rough): 1e-16 cm2
Capture time tau: 3.469 us
C_it fraction responding at 1 kHz: 0.9999
C_it fraction responding at 1 MHz: 0.1387
Depth with tau = 1 s at 300 K: 0.625 eV
Depth with tau = 1 s at 500 K: 1.086 eV
Surface electron density / Nc: 9.125e-06
Oxide thickness (rough): 50 nm
Relative permittivity of oxide: 3.9
Relative permittivity of SiC: 9.7
Donor density (rough): 1e+16 1/cm3
Surface potential: -0.1057 V
Oxide capacitance: 0.06906 uF/cm2
Semiconductor capacitance: 0.091 uF/cm2
Low-frequency capacitance: 0.05109 uF/cm2
C_LF without thermal term: 0.05042 uF/cm2
C_it extracted from gate charge: 0.1053 uF/cm2
C_it error for 10% doping error: 4.219 %
Oxide field change from flat band: 0.09645 MV/cm
Width of narrow test level: 0.02 eV
Narrow level, true C_it / (e2 D): 0.4279
Narrow level, second-order ratio: -1.748
```
